# Transit time of dispersive carriers in an exponential band tail: a numerical check

```python
"""
Dispersive transit time for multiple trapping in an exponential tail.

Result under test, for alpha = T/Tt < 1 and small trap occupation:
    t_tr = (c/nu) * (C * omega0 * L/(mu0*F))**(1/alpha)
    C = pi*alpha/sin(pi*alpha)
    c = (Gamma(1+alpha)/(2*Gamma(1-alpha)))**(1/(2*alpha))
L thickness, F field, mu0 free mobility, nu release prefactor,
omega0 = nu*Nt/Nc total capture rate, Nt tail states per volume,
Nc effective density of transport states, Tt tail temperature.
t_tr is the crossing of the early and late power laws of the current.
Lengths are in cm and times in s. Trap depths in the solver are in kT.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.signal import lfilter
from scipy.special import gamma, expm1, dawsn

# Model parameters
temperature, tail_temperature = 300.0, 600.0
thickness, field, mobility = 4e-4, 2e4, 1.0
nu, Nc, Nt = 1e12, 1e20, 1e19
sheet_density, permittivity = 1e9, 10.0
alpha0 = temperature / tail_temperature
omega0 = nu * Nt / Nc
speed = mobility * field
free_time = thickness / speed
kT_eV = constants.k * temperature / constants.e


def C_factor(alpha):
    return np.pi * alpha / np.sin(np.pi * alpha)


def crossing_factor(alpha):
    return (gamma(1 + alpha) / (2 * gamma(1 - alpha)))**(1 / (2 * alpha))


def scale_time(alpha, t_free):
    return (C_factor(alpha) * omega0 * t_free)**(1 / alpha) / nu


def solve_kinetics(alpha, length, velocity, t_end, growth, cells=120):
    """Implicit upwind solution for one injected carrier per unit area."""
    step_E = 0.5
    depth = np.arange(step_E / 2, 45.0, step_E)
    release = nu * np.exp(-depth)
    capture = omega0 * alpha * np.exp(-alpha * depth) * step_E
    dx = length / cells
    free = np.zeros(cells)
    free[0] = 1 / dx
    trapped = np.zeros((len(depth), cells))
    t, times, current = 0.0, [], []
    while t < t_end:
        dt = max(0.1 / nu, growth * t)
        damping = 1 / (1 + dt * release)
        diagonal = 1 / dt + velocity / dx + np.dot(capture, damping)
        source = free / dt + (release * damping) @ trapped
        free = lfilter([1 / diagonal],
                       [1.0, -velocity / dx / diagonal], source)
        trapped += np.outer(dt * capture, free)
        trapped *= damping[:, None]
        t += dt
        times.append(t)
        current.append(velocity * free.sum() * dx / length)
    return np.array(times), np.array(current), depth, capture, trapped


def knee_time(times, current):
    """Last time at which the log-log slope of the current passes -1."""
    log_t = np.log(times)
    slope = np.gradient(np.log(current), log_t)
    i = np.flatnonzero(slope > -1)[-1]
    assert i < len(times) - 2
    part = (slope[i] + 1) / (slope[i] - slope[i + 1])
    return np.exp(log_t[i] + part * (log_t[i + 1] - log_t[i]))


theta = scale_time(alpha0, free_time)
transit = crossing_factor(alpha0) * theta

# Laplace exponent by energy quadrature against its small-s expansion


def exponent_by_quadrature(s, alpha):
    def integrand(e):
        return alpha * np.exp(-alpha * e) * s / (s + nu * np.exp(-e))
    middle = np.log(nu / s)
    low = quad(integrand, 0, middle, epsabs=0, epsrel=1e-11, limit=200)[0]
    high = quad(integrand, middle, middle + 60 / alpha,
                epsabs=0, epsrel=1e-11, limit=200)[0]
    return s + omega0 * (low + high)


s_test = 1 / transit
corrections = {}
for alpha in (0.3, 0.5, 0.8):
    leading = omega0 * C_factor(alpha) * (s_test / nu)**alpha
    deviation = exponent_by_quadrature(s_test, alpha) / leading - 1
    predicted = ((s_test / nu)**(1 - alpha)
                 * (Nc / Nt - alpha / (1 - alpha)) / C_factor(alpha))
    assert abs(deviation / predicted - 1) < 0.01
    corrections[alpha] = deviation

# Universal current shape from its branch-cut integral: both asymptotes


def universal_current(tau, alpha):
    w = np.linspace(np.log(1e-20 / tau), np.log(300 / tau), 40001)
    x = np.exp(w)
    u = x**alpha * np.exp(1j * np.pi * alpha)
    transform = -expm1(-u) / u
    values = -np.exp(-x * tau) * transform.imag * x / np.pi
    return values.sum() * (w[1] - w[0])


for alpha, early in ((0.3, 1e-5), (0.5, 1e-3), (0.7, 0.1)):
    early_law = early**(alpha - 1) / gamma(alpha)
    assert abs(universal_current(early, alpha) / early_law - 1) < 1e-4
    late = 1e9
    late_law = alpha * late**(-1 - alpha) / (2 * gamma(1 - alpha))
    assert abs(universal_current(late, alpha) / late_law - 1) < 5e-3

# Full kinetic solution: waveform and crossing of fitted power laws
times, current, depth, capture, trapped = solve_kinetics(
    alpha0, thickness, speed, 700 * theta, 0.006)
tau = times / theta
window = (tau > 0.01) & (tau < 30)
shape = -np.expm1(-1 / (4 * tau)) / np.sqrt(np.pi * tau) / theta
wave_error = np.max(np.abs(current[window] / shape[window] - 1))
assert wave_error < 0.04
knee = knee_time(times, current)


def fitted_line(low, high):
    chosen = (times > low * knee) & (times < high * knee)
    return np.polyfit(np.log(times[chosen]), np.log(current[chosen]), 1)


early_fit, late_fit = fitted_line(0.01, 0.05), fitted_line(300, 3000)
assert abs(early_fit[0] - (alpha0 - 1)) < 0.02
assert abs(late_fit[0] + alpha0 + 1) < 0.02
transit_numeric = np.exp((late_fit[1] - early_fit[1])
                         / (early_fit[0] - late_fit[0]))
assert abs(transit_numeric / transit - 1) < 0.04

# Occupation relative to its bound b*sigma/(mu0*F)
relative_occupation = trapped * speed / capture[:, None]
assert relative_occupation.max() < 1 + 1e-9
assert relative_occupation[-1, 0] > 0.95

# Energy peak of trapped carriers before they leave the film
t_snap, _, depth, _, snap = solve_kinetics(
    alpha0, thickness, speed, 0.01 * theta, 0.006)
population = np.log(snap.sum(axis=1))
j = int(np.argmax(population))
left, top, right = population[j - 1:j + 2]
peak = depth[j] + 0.5 * (depth[1] - depth[0]) * (
    (left - right) / (left - 2 * top + right))
peak_offset = peak - np.log(nu * t_snap[-1])
root = minimize_scalar(lambda z: -dawsn(z), bounds=(0.1, 3),
                       method="bounded", options={"xatol": 1e-9}).x
offset_theory = -2 * np.log(root)
assert abs(peak_offset - offset_theory) < 0.1

# Exponent of L/F: thickness doubled and field quartered, L/F times 8
measured = {}
for alpha, stretch in ((0.4, 1), (0.5, 1), (0.7, 50), (2.0, 1)):
    knees = []
    for length, velocity in ((thickness * stretch, speed),
                             (2 * thickness * stretch, speed / 4)):
        t_free = length / velocity
        end = 5 * scale_time(alpha, t_free) if alpha < 1 else 20 * t_free
        run = solve_kinetics(alpha, length, velocity, end, 0.01)
        knees.append(knee_time(run[0], run[1]))
    measured[alpha] = np.log(knees[1] / knees[0]) / np.log(8)
    expected = 1 / alpha if alpha < 1 else 1.0
    assert abs(measured[alpha] / expected - 1) < 0.02

# Size of neglected effects
occupation_bound = nu / Nc * sheet_density / speed
sheet_field = (constants.e * sheet_density * 1e4
               / (constants.epsilon_0 * permittivity)) / 100
diffusion_ratio = kT_eV / (field * thickness)
assert max(occupation_bound, sheet_field / field, diffusion_ratio) < 0.02


def transit_for(length, strength):
    t_free = length / (mobility * strength)
    return crossing_factor(alpha0) * scale_time(alpha0, t_free)


print(f"temperature T = {temperature:.0f} K")
print(f"tail temperature Tt = {tail_temperature:.0f} K")
print(f"alpha = T/Tt = {alpha0:.3f}, exponent Tt/T = {1/alpha0:.3f}")
print(f"thickness L = {thickness*1e4:.1f} um")
print(f"field F = {field:.2e} V/cm")
print(f"free mobility = {mobility:.2f} cm^2/(V s)")
print(f"release prefactor nu = {nu:.2e} 1/s")
print(f"transport states Nc = {Nc:.2e} cm^-3")
print(f"tail states Nt = {Nt:.2e} cm^-3")
print(f"sheet density sigma = {sheet_density:.2e} cm^-2")
print(f"relative permittivity = {permittivity:.1f}")
print(f"thermal energy kT = {kT_eV*1e3:.2f} meV")
print(f"capture coefficient b = {nu/Nc:.2e} cm^3/s")
print(f"capture rate omega0 = {omega0:.2e} 1/s")
print(f"free drift speed = {speed:.2e} cm/s")
print(f"trap-free transit time = {free_time*1e6:.4f} us")
print(f"mean number of captures = {omega0*free_time:.0f}")
print(f"C factor = {C_factor(alpha0):.4f}")
print(f"crossing factor c = {crossing_factor(alpha0):.4f}")
print(f"scale time theta = {theta*1e6:.3f} us")
print(f"transit time, formula = {transit*1e6:.3f} us")
print(f"transit time, kinetic, with mesh error = {transit_numeric*1e6:.3f} us")
print(f"early log-log slope, kinetic = {early_fit[0]:.4f}")
print(f"late log-log slope, kinetic = {late_fit[0]:.4f}")
print(f"largest waveform deviation, with mesh error = {100*wave_error:.2f} %")
print(f"transit time, L doubled = {transit_for(2*thickness, field)*1e6:.3f} us")
print(f"transit time, F halved = {transit_for(thickness, field/2)*1e6:.3f} us")
print(f"apparent mobility at L = {thickness/field/transit:.5f} cm^2/(V s)")
double_mobility = 2*thickness/field/transit_for(2*thickness, field)
print(f"apparent mobility at 2L = {double_mobility:.5f} cm^2/(V s)")
for alpha, value in measured.items():
    target = 1 / alpha if alpha < 1 else 1.0
    print(f"L/F exponent at T/Tt={alpha:.1f}: {value:.4f}, law {target:.4f}")
for alpha, value in corrections.items():
    print(f"correction to a(s) at T/Tt={alpha:.1f}: {100*value:.4f} %")
print(f"s used for these corrections = {s_test:.3e} 1/s")
print(f"demarcation energy at t_tr = {kT_eV*np.log(nu*transit):.4f} eV")
print(f"trapped peak minus kT ln(nu t), kinetic = {peak_offset:.3f} kT")
print(f"same offset from Dawson function = {offset_theory:.3f} kT")
print(f"upper bound of trap occupation = {occupation_bound:.2e}")
print(f"field of injected sheet, q sigma/eps = {sheet_field:.1f} V/cm")
print(f"sheet field / applied field = {100*sheet_field/field:.2f} %")
print(f"diffusion ratio kT/(qFL) = {100*diffusion_ratio:.2f} %")
print("no test failed")
```

Running it gives:

```
temperature T = 300 K
tail temperature Tt = 600 K
alpha = T/Tt = 0.500, exponent Tt/T = 2.000
thickness L = 4.0 um
field F = 2.00e+04 V/cm
free mobility = 1.00 cm^2/(V s)
release prefactor nu = 1.00e+12 1/s
transport states Nc = 1.00e+20 cm^-3
tail states Nt = 1.00e+19 cm^-3
sheet density sigma = 1.00e+09 cm^-2
relative permittivity = 10.0
thermal energy kT = 25.85 meV
capture coefficient b = 1.00e-08 cm^3/s
capture rate omega0 = 1.00e+11 1/s
free drift speed = 2.00e+04 cm/s
trap-free transit time = 0.0200 us
mean number of captures = 2000
C factor = 1.5708
crossing factor c = 0.2500
scale time theta = 9.870 us
transit time, formula = 2.467 us
transit time, kinetic, with mesh error = 2.481 us
early log-log slope, kinetic = -0.4996
late log-log slope, kinetic = -1.4992
largest waveform deviation, with mesh error = 1.39 %
transit time, L doubled = 9.870 us
transit time, F halved = 9.870 us
apparent mobility at L = 0.00811 cm^2/(V s)
apparent mobility at 2L = 0.00405 cm^2/(V s)
L/F exponent at T/Tt=0.4: 2.5003, law 2.5000
L/F exponent at T/Tt=0.5: 2.0012, law 2.0000
L/F exponent at T/Tt=0.7: 1.4214, law 1.4286
L/F exponent at T/Tt=2.0: 1.0002, law 1.0000
correction to a(s) at T/Tt=0.3: 0.0275 %
correction to a(s) at T/Tt=0.5: 0.3648 %
correction to a(s) at T/Tt=0.8: 7.3906 %
s used for these corrections = 4.053e+05 1/s
demarcation energy at t_tr = 0.3805 eV
trapped peak minus kT ln(nu t), kinetic = 0.172 kT
same offset from Dawson function = 0.158 kT
upper bound of trap occupation = 5.00e-04
field of injected sheet, q sigma/eps = 181.0 V/cm
sheet field / applied field = 0.90 %
diffusion ratio kT/(qFL) = 0.32 %
no test failed
```
